# The one-dimensional donor: binding energy and the logarithm of the cutoff: verification in Python

```python
"""
One-dimensional donor with a cutoff Coulomb potential.

Result under test: for  -psi'' - 2 psi/(|x|+d) = E psi  (lengths in effective
Bohr radii a*, energies in effective Rydbergs Ry*), the ground state
E = -kappa^2 obeys, for d -> 0,
    kappa = 2 W0(exp(-gamma)/(4 d)) + O(1/kappa),   -E / (4 ln(1/d)^2) -> 1,
while all excited levels stay between -1 and 0.
d: cutoff length; kappa: inverse decay length; gamma: Euler's constant;
W0: Lambert function.  A wire of transverse density n(rho) is represented by
d = exp(<ln rho>)/2 when it is thin.
The example is a donor in a silicon nanowire (rough typical parameters).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import digamma, exp1, lambertw, zeta, jn_zeros
from scipy.special import i0, i1, k0, k1

GAMMA = np.euler_gamma


# ---------- direct integration of the Schroedinger equation ----------
def shoot(kappa, y_times_v, c, grid=None):
    """Integrate the decaying solution inward to x=0, using s=ln(x+c)."""
    y_far = c + 40.0 / kappa
    v_far = y_times_v(y_far) / y_far
    start = [1.0, -np.sqrt(kappa**2 + v_far)]

    def rhs(s, f):
        y = np.exp(s)
        return [y * f[1], (kappa**2 * y + y_times_v(y)) * f[0]]

    return solve_ivp(rhs, (np.log(y_far), np.log(c)), start,
                     method="DOP853", rtol=1e-11, atol=1e-12, t_eval=grid)


def edge_value(kappa, y_times_v, c, which):
    """Scaled psi(0) (which=0) or psi'(0) (which=1)."""
    sol = shoot(kappa, y_times_v, c)
    psi, slope = sol.y[0, -1], sol.y[1, -1] / kappa
    return (psi, slope)[which] / np.hypot(psi, slope)


def ground_kappa(y_times_v, c):
    return brentq(lambda k: edge_value(k, y_times_v, c, 1),
                  1.0, 4 * np.log(1 / c) + 10, xtol=1e-12, rtol=1e-12)


def cutoff_potential(y):
    return -2.0


def cutoff_kappa(d):
    return ground_kappa(cutoff_potential, d)


# ---------- analytic conditions ----------
def whittaker_kappa(d):
    mp.mp.dps = 30

    def slope(kappa):
        a = 1 - 1 / mp.mpf(kappa)
        z = 2 * mp.mpf(d) * kappa
        value = ((1 - z / 2) * mp.hyperu(a, 2, z)
                 - z * a * mp.hyperu(a + 1, 3, z))
        return float(value * mp.exp(-z / 2))

    return brentq(slope, 1.0001, 4 * np.log(1 / d) + 10, xtol=1e-12)


def digamma_kappa(d):
    return brentq(lambda k: k / 2 + np.log(2 * k * d)
                  + digamma(1 - 1 / k) + 2 * GAMMA,
                  1.0001, 4 * np.log(1 / d) + 10, xtol=1e-12)


def lambert_kappa(d):
    return 2 * lambertw(np.exp(-GAMMA) / (4 * d)).real


def trial_energy(q, d):
    return q**2 - 4 * q * np.exp(2 * q * d) * exp1(2 * q * d)


for d in (0.1, 1e-2, 1e-4):
    assert abs(cutoff_kappa(d) / whittaker_kappa(d) - 1) < 1e-7

cutoffs = (1e-1, 1e-3, 1e-9, 1e-30, 1e-100, 1e-300)
kappas = {d: cutoff_kappa(d) for d in cutoffs}
assert abs(digamma_kappa(1e-9) / kappas[1e-9] - 1) < 1e-6
assert abs(digamma_kappa(1e-30) / kappas[1e-30] - 1) < 1e-7
k_lam = lambert_kappa(1e-100)
correction_ratio = ((kappas[1e-100] - k_lam)
                    / (2 * zeta(2) / (k_lam + 2)))
assert abs(correction_ratio - 1) < 0.03
ratios = [kappas[d]**2 / (4 * np.log(1 / d)**2) for d in cutoffs]
assert 0.97 < ratios[-1] < 1 and ratios[-1] > ratios[-2] > ratios[-3]

# variational bound: integral checked by quadrature, then minimized
q_test, d_test = 1.2, 0.1
integral = quad(lambda x: np.exp(-2 * q_test * x) / (x + d_test),
                0, np.inf)[0]
assert abs(q_test**2 - 4 * q_test * integral
           - trial_energy(q_test, d_test)) < 1e-6
bounds = {}
for d in cutoffs:
    best = minimize_scalar(lambda q: trial_energy(q, d), method="bounded",
                           bounds=(0.1, 3 * np.log(1 / d) + 3))
    bounds[d] = best.fun
    assert -kappas[d]**2 <= best.fun * (1 - 1e-9)
assert bounds[1e-300] / -kappas[1e-300]**2 > 0.99

# excited levels remain above -1
d_exc = 1e-3
k_odd = brentq(lambda k: edge_value(k, cutoff_potential, d_exc, 0), 0.6, 1.0)
k_even = brentq(lambda k: edge_value(k, cutoff_potential, d_exc, 1),
                0.55, k_odd)
assert 0 < k_even < k_odd < 1


# ---------- transverse state in a hard-wall disk of unit radius ----------
n_radial, n_angle = 60, 48
t_nodes, t_weights = np.polynomial.legendre.leggauss(n_radial)
t_nodes, t_weights = (t_nodes + 1) / 2, t_weights / 2
radius = t_nodes**2
theta = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
X = np.outer(radius, np.cos(theta)).ravel()
Y = np.outer(radius, np.sin(theta)).ravel()
AREA = np.repeat(t_weights * 2 * t_nodes * radius * 2 * np.pi / n_angle,
                 n_angle)


def transverse(inv_mx, inv_my, degree):
    """Even-even states: eigenvalues, density weights, |chi(0)|^2."""
    wall = 1 - X**2 - Y**2
    f, fx, fy = [], [], []
    for i in range(0, degree + 1, 2):
        for j in range(0, degree + 1 - i, 2):
            mono = X**i * Y**j
            dx = i * X**max(i - 1, 0) * Y**j
            dy = j * X**i * Y**max(j - 1, 0)
            f.append(wall * mono)
            fx.append(-2 * X * mono + wall * dx)
            fy.append(-2 * Y * mono + wall * dy)
    f, fx, fy = np.array(f), np.array(fx), np.array(fy)
    scale = 1 / np.sqrt((f**2) @ AREA)
    f, fx, fy = (g * scale[:, None] for g in (f, fx, fy))
    overlap = (f * AREA) @ f.T
    kinetic = inv_mx * (fx * AREA) @ fx.T + inv_my * (fy * AREA) @ fy.T
    values, vectors = eigh(kinetic, overlap)
    density = AREA * (vectors[:, 0] @ f)**2
    return values, density, (vectors[0, 0] * scale[0])**2


def matched_cutoff(density, x0=0.0):
    """Cutoff in units of the wire radius, donor at (x0, 0)."""
    return 0.5 * np.exp(density @ np.log(np.hypot(X - x0, Y)))


def wire_potential(density, wire_radius, c, extra=None):
    weights = density.reshape(n_radial, n_angle).sum(axis=1)
    rho2 = (radius * wire_radius)**2

    def y_times_v(y):
        x = max(y - c, 0.0)
        v = -2 * (weights @ (1 / np.sqrt(x * x + rho2)))
        if extra is not None:
            v += float(extra(x))
        return y * v
    return y_times_v


iso_values, iso_density, _ = transverse(1.0, 1.0, 14)
assert abs(iso_values[0] - jn_zeros(0, 1)[0]**2) < 1e-6
assert abs(iso_density.sum() - 1) < 1e-8

# ---------- silicon nanowire: rough typical parameters ----------
m_t, m_l = 0.19, 0.92
eps_si, eps_alumina, eps_silica = 11.7, 9.0, 3.9
R_nm = 2.0
barrier_ev, barrier_mass = 2.5, 0.3
temperature, donor_spacing_nm = 300.0, 100.0
bulk_p_level = 45.0
hb = const.hbar**2 / (2 * const.m_e) / const.e * 1e21      # meV nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e12   # meV nm
bohr = 2 * hb * eps_si / (m_t * coulomb)
ryd = hb / (m_t * bohr**2)
R = R_nm / bohr

values, density, chi0 = transverse(1 / m_l, 1 / m_t, 14)
_, density_low, _ = transverse(1 / m_l, 1 / m_t, 12)
gap = (values[1] - values[0]) * hb / R_nm**2
valley_offset = (iso_values[0] / m_t - values[0]) * hb / R_nm**2
assert valley_offset > 0
d_rel = matched_cutoff(density)
d_wire = d_rel * R
k_cut = cutoff_kappa(d_wire)
E_cut = ryd * k_cut**2


def wire_binding(dens, extra=None):
    pot = wire_potential(dens, R, d_wire, extra)
    return ryd * ground_kappa(pot, d_wire)**2


E_wire = wire_binding(density)
basis_shift = E_wire - wire_binding(density_low)
assert abs(basis_shift) < 0.1

# the matched cutoff becomes exact for thin wires
thin = {}
for small_r in (1e-1, 1e-3, 1e-5):
    d_small = d_rel * small_r
    k_avg = ground_kappa(wire_potential(density, small_r, d_small), d_small)
    thin[small_r] = (cutoff_kappa(d_small) / k_avg)**2 - 1
assert abs(thin[1e-5]) < 1e-3
assert abs(thin[1e-5]) < abs(thin[1e-3]) < abs(thin[1e-1])

# ---------- dielectric mismatch ----------
g_nodes, g_weights = np.polynomial.legendre.leggauss(24)
edges = np.linspace(0, 5, 101)
half = (edges[1] - edges[0]) / 2
t_all = (edges[:-1, None] + half * (1 + g_nodes)).ravel()
w_all = np.tile(half * g_weights, 100) * 2 * t_all
u = t_all**2
radial_density = density.reshape(n_radial, n_angle).sum(axis=1)
mean_i0 = i0(np.outer(u, radius)) @ radial_density
x_grid = np.linspace(0, 42, 841)


def image_potential(eps_out):
    c_u = ((eps_si - eps_out) * k0(u) * k1(u)
           / (eps_si * i1(u) * k0(u) + eps_out * i0(u) * k1(u)))
    table = np.cos(np.outer(x_grid / R, u)) @ (w_all * c_u * mean_i0)
    return CubicSpline(x_grid, -4 / np.pi / R * table)


alumina, silica = image_potential(eps_alumina), image_potential(eps_silica)
far_ratio = 1 + float(alumina(20.0)) * 20.0 / -2
assert abs(far_ratio / (eps_si / eps_alumina) - 1) < 0.02
E_alumina = wire_binding(density, alumina)
E_silica = wire_binding(density, silica)

# ---------- subband mixing and contact density ----------
k_wire = np.sqrt(E_wire / ryd)
s_grid = np.linspace(np.log(d_wire), np.log(d_wire + 40 / k_wire), 4001)
wave = shoot(k_wire, wire_potential(density, R, d_wire), d_wire,
             s_grid[::-1]).y[0][::-1]
y_grid = np.exp(s_grid)
prob = wave**2 * y_grid
norm = 2 * simpson(prob, x=s_grid)
dist2 = (np.maximum(y_grid - d_wire, 0)[:, None]**2
         + (radius * R)[None, :]**2)
variance = 4 * ((1 / dist2) @ radial_density
                - ((1 / np.sqrt(dist2)) @ radial_density)**2)
mean_variance = 2 * simpson(prob * variance, x=s_grid) / norm
mixing = mean_variance * ryd**2 / gap
contact_wire = chi0 / R_nm**2 * wave[0]**2 / norm / bohr


def bulk_donor(mt, ml):
    """Variational bulk donor: binding in meV, radii a and b in nm."""
    def energy(p):
        a, b = np.exp(p)
        inv = quad(lambda c: 1 / np.sqrt(a*a*(1 - c*c) + b*b*c*c), 0, 1)[0]
        return (hb * (2 / (3 * mt * a * a) + 1 / (3 * ml * b * b))
                - coulomb / eps_si * inv)
    res = minimize(energy, np.log([2.5, 1.5]), method="Nelder-Mead",
                   options={"xatol": 1e-7, "fatol": 1e-9})
    return -res.fun, *np.exp(res.x)


assert abs(bulk_donor(m_t, m_t)[0] / ryd - 1) < 1e-6
E_bulk, a_bulk, b_bulk = bulk_donor(m_t, m_l)
contact_bulk = 1 / (np.pi * a_bulk**2 * b_bulk)
central_bulk = bulk_p_level - E_bulk
central_wire = central_bulk * contact_wire / contact_bulk * 4 / 6

# ---------- other neglected effects ----------
leak_nm = np.sqrt(hb / (barrier_mass * barrier_ev * 1e3))
E_leak = ryd * cutoff_kappa(d_wire * (1 + leak_nm / R_nm))**2
E_iso = ryd * cutoff_kappa(matched_cutoff(iso_density) * R)**2
d_wall = matched_cutoff(density, 1.0) * R
E_wall = ryd * cutoff_kappa(d_wall)**2

kT = const.k * temperature / const.e * 1e3
thermal_length = np.sqrt(4 * np.pi * hb / (m_t * kT))
box = 1000.0
wave_numbers = 2 * np.pi * np.arange(-2000, 2001) / box
state_sum = np.exp(-hb * wave_numbers**2 / (m_t * kT)).sum()
assert abs(state_sum * thermal_length / box - 1) < 1e-8


def ionized_fraction(binding):
    b = thermal_length * np.exp(binding / kT) / donor_spacing_nm
    return 2 / (1 + np.sqrt(1 + 4 * b))


# ---------- output ----------
print("d/a*     kappa a*    -E/Ry*     -E/(4 ln^2)")
for d, ratio in zip(cutoffs, ratios):
    print(f"{d:.0e}  {kappas[d]:10.5f}  {kappas[d]**2:12.4f}  {ratio:.4f}")
print(f"Lambert kappa at d=1e-100: {k_lam:.5f} /a*")
print(f"correction/prediction there: {correction_ratio:.4f}")
print(f"variational -E at d=1e-3: {-bounds[1e-3]:.3f} Ry*")
print(f"first odd level, d=1e-3: {-k_odd**2:.5f} Ry*")
print(f"next even level, d=1e-3: {-k_even**2:.5f} Ry*")
for small_r, error in thin.items():
    print(f"cutoff-model excess, R={small_r:.0e} a*: {100*error:.4f} %")
print(f"masses m_t, m_l: {m_t}, {m_l} m0 (rough)")
print(f"permittivity Si, alumina, silica: {eps_si}, {eps_alumina}, "
      f"{eps_silica}")
print(f"wire radius: {R_nm:.1f} nm")
print(f"a*: {bohr:.3f} nm")
print(f"Ry*: {ryd:.2f} meV")
print(f"matched d/R: {d_rel:.4f}")
print(f"matched d: {d_rel*R_nm:.4f} nm")
print(f"d/a*: {d_wire:.4f}")
print(f"cutoff-model kappa: {k_cut:.4f} /a*")
print(f"cutoff-model binding: {E_cut:.1f} meV")
print(f"leading-log binding: {4*ryd*np.log(1/d_wire)**2:.1f} meV")
print(f"Lambert binding: {ryd*lambert_kappa(d_wire)**2:.1f} meV")
print(f"digamma binding: {ryd*digamma_kappa(d_wire)**2:.1f} meV")
print(f"averaged-wire binding: {E_wire:.1f} meV")
print(f"basis shift, degree 12 to 14: {basis_shift:.1e} meV")
print(f"wire binding, alumina clad: {E_alumina:.1f} meV")
print(f"wire binding, silica clad: {E_silica:.1f} meV")
print(f"even subband gap: {gap:.1f} meV")
print(f"offset of other valleys: {valley_offset:.1f} meV")
print(f"subband mixing, smallest-gap closure (overestimate): {mixing:.1f} meV")
print(f"barrier: {barrier_ev} eV, mass {barrier_mass} m0 (rough)")
print(f"penetration length: {leak_nm:.3f} nm")
print(f"cutoff binding with penetration: {E_leak:.1f} meV")
print(f"cutoff binding, equal cross masses: {E_iso:.1f} meV")
print(f"cutoff binding, donor at wall: {E_wall:.1f} meV")
print(f"bulk variational binding: {E_bulk:.1f} meV")
print(f"bulk P level used: {bulk_p_level:.0f} meV (rough)")
print(f"contact density wire/bulk, cusp-free product state in wire: {contact_wire/contact_bulk:.2f}")
print(f"central-cell shift, wire, cusp-free product state (underestimate): {central_wire:.0f} meV")
print(f"kT at {temperature:.0f} K: {kT:.2f} meV")
print(f"thermal length: {thermal_length:.2f} nm")
print(f"donor spacing: {donor_spacing_nm:.0f} nm")
print(f"ionized, averaged wire: {ionized_fraction(E_wire):.3f}")
print(f"ionized, alumina clad: {ionized_fraction(E_alumina):.3f}")
print("tests ok")
```

Printed output:

```
d/a*     kappa a*    -E/Ry*     -E/(4 ln^2)
1e-01     2.33363        5.4458  0.2568
1e-03     7.71297       59.4900  0.3117
1e-09    32.07465     1028.7831  0.5989
1e-30   125.96858    15868.0841  0.8314
1e-100   445.78402   198723.3888  0.9370
1e-300  1364.57554  1862066.4177  0.9756
Lambert kappa at d=1e-100: 445.77666 /a*
correction/prediction there: 1.0016
variational -E at d=1e-3: 57.707 Ry*
first odd level, d=1e-3: -0.99606 Ry*
next even level, d=1e-3: -0.72386 Ry*
cutoff-model excess, R=1e-01 a*: 5.8498 %
cutoff-model excess, R=1e-03 a*: 0.2711 %
cutoff-model excess, R=1e-05 a*: 0.0056 %
masses m_t, m_l: 0.19, 0.92 m0 (rough)
permittivity Si, alumina, silica: 11.7, 9.0, 3.9
wire radius: 2.0 nm
a*: 3.259 nm
Ry*: 18.88 meV
matched d/R: 0.1772
matched d: 0.3544 nm
d/a*: 0.1088
cutoff-model kappa: 2.2690 /a*
cutoff-model binding: 97.2 meV
leading-log binding: 371.8 meV
Lambert binding: 33.3 meV
digamma binding: 103.1 meV
averaged-wire binding: 86.0 meV
basis shift, degree 12 to 14: 1.9e-09 meV
wire binding, alumina clad: 99.2 meV
wire binding, silica clad: 166.4 meV
even subband gap: 276.7 meV
offset of other valleys: 118.0 meV
subband mixing, smallest-gap closure (overestimate): 18.9 meV
barrier: 2.5 eV, mass 0.3 m0 (rough)
penetration length: 0.225 nm
cutoff binding with penetration: 90.5 meV
cutoff binding, equal cross masses: 94.8 meV
cutoff binding, donor at wall: 46.3 meV
bulk variational binding: 29.6 meV
bulk P level used: 45 meV (rough)
contact density wire/bulk, cusp-free product state in wire: 2.68
central-cell shift, wire, cusp-free product state (underestimate): 28 meV
kT at 300 K: 25.85 meV
thermal length: 9.87 nm
donor spacing: 100 nm
ionized, averaged wire: 0.448
ionized, alumina clad: 0.370
tests ok
```
